# Finding a crystal's space group from inexact cell and atom data: test program

```python
"""Space-group search for a crystal given by a cell and atoms.
Result under test: in a primitive cell, every symmetry x -> W x + w (fractional
coordinates) has an integer W preserving the metric A^T A, and its
least-squares translation is
w = (1-W)c + T/N, with c the centroid, N the atom number, T an integer vector.
The rms mismatch delta obeys delta(gh) <= delta(g)+delta(h), so operations
accepted at tolerance eps form a group if no delta lies in (eps, 2 eps].
A: basis vectors as columns (bohr); x: fractional positions, one row per atom.
eta(W): largest |log singular value| of A W A^-1, the lattice mismatch.
"""
from collections import Counter, namedtuple
from functools import lru_cache
from itertools import permutations, product
from math import lcm
import numpy as np
from scipy import constants
from scipy.optimize import minimize

ONE = np.eye(3, dtype=int)
Op = namedtuple("Op", "W T w perm t delta worst")


def key(W):
    return tuple(int(v) for v in np.asarray(W).ravel())


def mat(k):
    return np.array(k, dtype=int).reshape(3, 3)


SIGNED = [np.diag(s) @ ONE[list(p)] for p in permutations(range(3))
          for s in product((1, -1), repeat=3)]
PROPER = [P for P in SIGNED if round(np.linalg.det(P)) == 1]


# ---------- lattice ----------
def reduce_cell(A):
    A = A.copy()
    while True:
        A = A[:, np.argsort(np.linalg.norm(A, axis=0), kind="stable")]
        changed = False
        for j in (1, 2):
            trials = [A[:, j] + A[:, :j] @ np.array(m)
                      for m in product((-1, 0, 1), repeat=j)]
            best = min(trials, key=np.linalg.norm)
            if np.linalg.norm(best) < np.linalg.norm(A[:, j]) - 1e-9:
                A[:, j] = best
                changed = True
                break
        if not changed:
            return A if np.linalg.det(A) > 0 else -A


def lattice_mismatch(A, W):
    s = np.linalg.svd(A @ W @ np.linalg.inv(A), compute_uv=False)
    return np.max(np.abs(np.log(s)))


def lattice_operations(A, eta=1e-6):
    """All integer W with lattice mismatch <= eta, and the largest box size."""
    dual = np.linalg.norm(np.linalg.inv(A), axis=1)
    columns, box = [], 0
    for length in np.linalg.norm(A, axis=0):
        reach = np.floor(np.exp(eta) * length * dual + 1e-9).astype(int)
        grid = np.array(list(product(*[range(-r, r + 1) for r in reach])))
        box = max(box, len(grid))
        size = np.linalg.norm(grid @ A.T, axis=1)
        good = (size <= length * np.exp(eta)) & (size >= length * np.exp(-eta))
        columns.append(grid[good])
    result = []
    for cols in product(*columns):
        W = np.array(cols).T
        if abs(round(np.linalg.det(W))) == 1 and lattice_mismatch(A, W) <= eta:
            result.append(W)
    return result, box


def count_small_entry_operations(A):
    """Shortcut: only matrices with entries -1, 0, 1."""
    Ws = np.array(list(product((-1, 0, 1), repeat=9))).reshape(-1, 3, 3)
    G = A.T @ A
    change = np.transpose(Ws, (0, 2, 1)) @ G @ Ws - G
    return int(np.sum(np.abs(change).max(axis=(1, 2)) < 1e-6))


# ---------- atoms ----------
def site_maps(A, x, kind, W, eps):
    """All translations that complete W to an operation with delta <= eps."""
    n, found = len(x), []
    counts = Counter(kind.tolist())
    first = int(np.argmin([counts[k] for k in kind.tolist()]))
    rows = np.arange(n)
    for j in np.flatnonzero(kind == kind[first]):
        image = x @ W.T + (x[j] - W @ x[first])
        diff = image[:, None] - x[None]
        cell = np.rint(diff)
        dist = np.linalg.norm((diff - cell) @ A.T, axis=2)
        dist[kind[:, None] != kind[None]] = np.inf
        perm = dist.argmin(axis=1)
        if len(set(perm.tolist())) < n:
            continue
        t = cell[rows, perm].astype(int)
        resid = x[perm] + t - x @ W.T
        w = resid.mean(axis=0)
        delta = np.sqrt(np.mean(np.sum(((resid - w) @ A.T)**2, axis=1)))
        if delta <= eps:
            found.append(Op(W, t.sum(axis=0), w, perm, t, delta,
                            dist[rows, perm].max()))
    return found


def space_operations(A, x, kind, Ws, eps):
    ops = [op for W in Ws for op in site_maps(A, x, kind, W, eps)]
    table = {key(op.W): op for op in ops}
    assert len(table) == len(ops)      # one translation per W; a loose eps can
    # admit several even in a primitive cell
    return table


def closed(keys):
    keys = set(keys)
    return all(key(mat(a) @ mat(b)) in keys for a in keys for b in keys)


# ---------- naming, in exact integers ----------
def generate(generators):
    """Group from generators; translations are in halves of the axes."""
    group, todo = {key(ONE): np.zeros(3, dtype=int)}, [key(ONE)]
    while todo:
        old = todo.pop()
        for W, t in generators:
            new, shift = key(W @ mat(old)), (W @ group[old] + np.array(t)) % 2
            if new in group:
                assert np.array_equal(group[new], shift)
            else:
                group[new] = shift
                todo.append(new)
    return group


FOUR = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
TWO_Y = np.diag([-1, 1, -1])
M_X, M_Y = np.diag([-1, 1, 1]), np.diag([1, -1, 1])
TETRAGONAL = {   # translations of the fourfold and of the twofold along y
    "P4/mmm (123)": ("000", "000"), "P4/mcc (124)": ("000", "001"),
    "P4/nbm (125)": ("100", "100"), "P4/nnc (126)": ("100", "101"),
    "P4/mbm (127)": ("000", "110"), "P4/mnc (128)": ("000", "111"),
    "P4/nmm (129)": ("100", "010"), "P4/ncc (130)": ("100", "011"),
    "P4_2/mmc (131)": ("001", "000"), "P4_2/mcm (132)": ("001", "001"),
    "P4_2/nbc (133)": ("101", "100"), "P4_2/nnm (134)": ("101", "101"),
    "P4_2/mbc (135)": ("001", "110"), "P4_2/mnm (136)": ("111", "111"),
    "P4_2/nmc (137)": ("101", "010"), "P4_2/ncm (138)": ("101", "011")}
POLAR = {        # translations of the reflections x -> -x and y -> -y
    "Pmm2 (25)": ("000", "000"), "Pmc2_1 (26)": ("000", "001"),
    "Pcc2 (27)": ("001", "001"), "Pma2 (28)": ("100", "100"),
    "Pca2_1 (29)": ("101", "100"), "Pnc2 (30)": ("011", "011"),
    "Pmn2_1 (31)": ("000", "101"), "Pba2 (32)": ("110", "110"),
    "Pna2_1 (33)": ("111", "110"), "Pnn2 (34)": ("111", "111")}


def halves(text):
    return [int(ch) for ch in text]


CATALOGUE = {name: generate([(FOUR, halves(s)), (TWO_Y, halves(t)),
                             (-ONE, [0, 0, 0])])
             for name, (s, t) in TETRAGONAL.items()}
CATALOGUE.update({name: generate([(M_X, halves(s)), (M_Y, halves(t))])
                  for name, (s, t) in POLAR.items()})


@lru_cache(maxsize=None)
def diagonalize(keys):
    """Integer U, V with U M V diagonal, M = stacked (W - 1)."""
    M = np.vstack([mat(k) - ONE for k in keys])
    D, U, V = M.copy(), np.eye(len(M), dtype=int), ONE.copy()
    rank = 0
    for k in range(3):
        if not D[k:, k:].any():
            break
        while True:
            places = np.argwhere(D[k:, k:] != 0) + k
            i, j = min(places.tolist(), key=lambda ij: abs(D[ij[0], ij[1]]))
            D[[k, i]], U[[k, i]] = D[[i, k]], U[[i, k]]
            D[:, [k, j]], V[:, [k, j]] = D[:, [j, k]], V[:, [j, k]]
            q = D[k + 1:, k] // D[k, k]
            D[k + 1:] -= np.outer(q, D[k])
            U[k + 1:] -= np.outer(q, U[k])
            q = D[k, k + 1:] // D[k, k]
            D[:, k + 1:] -= np.outer(D[:, k], q)
            V[:, k + 1:] -= np.outer(V[:, k], q)
            if not D[k + 1:, k].any() and not D[k, k + 1:].any():
                break
        rank += 1
    assert np.array_equal(U @ M @ V, D)
    return M, U, V, np.array([D[k, k] for k in range(rank)])


def match(found, n, ref, brute=False):
    """Axes P and origin p turning found (translations in 1/n) into ref."""
    if len(found) != len(ref):
        return None
    keys, q = tuple(sorted(ref)), lcm(2, n)
    M, U, V, d = diagonalize(keys)
    for P in PROPER:
        conj = {key(P.T @ mat(k) @ P): P.T @ t for k, t in found.items()}
        if set(conj) != set(ref):
            continue
        b = np.concatenate([(q // 2) * ref[k] - (q // n) * conj[k]
                            for k in keys])
        if brute:
            grid = np.array(list(product(range(2 * q), repeat=3)))
            bad = ((grid @ M.T - 2 * b) % (2 * q)).any(axis=1)
            if not bad.all():
                return P, None
            continue
        c, r = U @ b, len(d)
        if not (c[r:] % q).any():
            return P, V[:, :r] @ (c[:r] / d) / q
    return None


def identify(table, n):
    found = {k: op.T % n for k, op in table.items()}
    hits = [(name, match(found, n, ref)) for name, ref in CATALOGUE.items()]
    hits = [h for h in hits if h[1] is not None]
    assert len(hits) == 1
    return hits[0]


# catalogue entries are pairwise inequivalent, and each matches itself
for name_a, ref_a in CATALOGUE.items():
    for name_b, ref_b in CATALOGUE.items():
        assert (match(ref_a, 2, ref_b) is not None) == (name_a == name_b)

# ---------- input: skew doubled cell of a model MX2 crystal ----------
a, c_axis, u = 9.0, 6.0, 0.3
parent = np.diag([a, a, c_axis])
sites = np.array([[0, 0, 0], [.5, .5, .5], [u, u, 0], [-u, -u, 0],
                  [.5 + u, .5 - u, .5], [.5 - u, .5 + u, .5]])
sites = sites + np.array([0.11, 0.23, 0.07])
S = np.array([[1, 2, 1], [0, 1, 3], [0, 0, 2]])
A_in = parent @ S
x_in = np.vstack([(sites + np.array(m)) @ np.linalg.inv(S).T
                  for m in ((0, 0, 0), (0, 0, 1))]) % 1
kind_in = np.array([0, 0, 1, 1, 1, 1] * 2)
n_in = len(x_in)

# ---------- primitive and reduced cell ----------
shifts = site_maps(A_in, x_in, kind_in, ONE, 1e-6)
vectors = [op.T % n_in for op in shifts] + [n_in * e for e in ONE]
b3 = min((v for v in vectors if v[2] > 0), key=lambda v: v[2])
b2 = min((v for v in vectors if v[2] == 0 and v[1] > 0), key=lambda v: v[1])
b1 = min((v for v in vectors if v[2] == 0 and v[1] == 0 and v[0] > 0),
         key=lambda v: v[0])
A_skew = A_in @ np.column_stack([b1, b2, b3]) / n_in
A = reduce_cell(A_skew)
keep = [i for i in range(n_in) if i == min(op.perm[i] for op in shifts)]
x = (x_in[keep] @ A_in.T @ np.linalg.inv(A).T) % 1
kind, N = kind_in[keep], len(keep)
lengths = np.linalg.norm(A, axis=0)
assert len(shifts) == 2 and N == len(sites)
assert np.isclose(np.linalg.det(A), np.linalg.det(parent))
assert np.allclose(lengths, sorted([a, a, c_axis]))

# ---------- lattice operations, against Cartesian rotations ----------
Ws, box = lattice_operations(A)
Ws_skew, box_skew = lattice_operations(A_skew)
for basis, listed in ((A, Ws), (A_skew, Ws_skew)):
    cartesian = set()
    for R in SIGNED:
        W = np.linalg.inv(basis) @ R @ basis
        if np.allclose(W, np.rint(W), atol=1e-8):
            cartesian.add(key(np.rint(W)))
    assert cartesian == {key(W) for W in listed}
short, short_skew = (count_small_entry_operations(B) for B in (A, A_skew))
assert short == len(Ws) and short_skew < len(Ws)

# ---------- space group of the clean crystal ----------
clean = space_operations(A, x, kind, Ws, 1e-6)
name, (P, p) = identify(clean, N)
assert len(clean) == 16 and name.startswith("P4_2/mnm")
exact = {k: op.T % N for k, op in clean.items()}
brute_names = [m for m, ref in CATALOGUE.items()
               if match(exact, N, ref, brute=True) is not None]
assert brute_names == [name]
x_std = (x - x.mean(axis=0)) @ P - p       # P is orthogonal: P^-1 = P^T
for k, t in CATALOGUE[name].items():
    diff = (x_std @ mat(k).T + t / 2)[:, None] - x_std[None]
    hit = np.abs(diff - np.rint(diff)).max(axis=2) < 1e-9
    assert (hit & (kind[:, None] == kind[None])).any(axis=1).all()

images = np.array(list(product(range(-2, 3), repeat=3)))


def field(r):
    """Scalar field of Gaussians of width 2 bohr on all atoms."""
    d = (r % 1) - (x % 1)[:, None] - images[None]
    g = np.exp(-np.sum((d @ A.T)**2, axis=2) / 4).sum(axis=1)
    return float(np.where(kind == 0, 1.0, -0.5) @ g)


rng = np.random.default_rng(1)
probes = rng.random((8, 3))
half_c = np.array([0.5, 0, 0])             # shortest reduced vector is c
good_dev, bad_dev = [], []
for op in clean.values():
    good_dev.append(max(abs(field(op.W @ r + op.w) - field(r))
                        for r in probes))
    bad_dev.append(max(abs(field(op.W @ r + op.w + half_c) - field(r))
                       for r in probes))
assert max(good_dev) < 1e-10 and min(bad_dev) > 1e-2

TYPES = {(1, 3): "1", (1, -1): "2", (1, 0): "3", (1, 1): "4", (1, 2): "6",
         (-1, -3): "-1", (-1, 1): "m", (-1, 0): "-3", (-1, -1): "-4",
         (-1, -2): "-6"}
types = Counter(TYPES[round(np.linalg.det(op.W)), int(np.trace(op.W))]
                for op in clean.values())
screws = []
for op in clean.values():
    if round(np.linalg.det(op.W)) == 1 and np.trace(op.W) == 1:
        total = sum(np.linalg.matrix_power(op.W, m) @ op.T for m in range(4))
        screws.append((total[0] / (4 * N)) % 1)
assert np.allclose(screws, 0.5)

# ---------- M atoms displaced along a: three mismatch levels ----------
shift = 0.06
d_vec = np.array([shift, 0, 0])
x_polar = x + np.outer(kind == 0, np.linalg.inv(A) @ d_vec)
polar = space_operations(A, x_polar, kind, Ws, 0.2)
assert len(polar) == 16
fraction = np.mean(kind == 0)
for op in polar.values():
    R = A @ op.W @ np.linalg.inv(A)
    law = np.sqrt(fraction * (1 - fraction)) * np.linalg.norm(R @ d_vec - d_vec)
    assert abs(op.delta - law) < 1e-10
levels = Counter(round(op.delta, 8) for op in polar.values())
report = []
for eps in (0.01, 0.03, 0.05, 0.08):
    part = {k: op for k, op in polar.items() if op.delta <= eps}
    gap = not any(eps < op.delta <= 2 * eps for op in polar.values())
    is_group = closed(part)
    assert is_group or not gap
    label = identify(part, N)[0] if is_group else "none"
    report.append((eps, len(part), is_group, gap, label))
assert [r[1] for r in report] == [4, 4, 12, 16]
assert [r[2] for r in report] == [True, True, False, True]
assert report[0][4].startswith("Pmn2_1") and report[3][4] == name

# ---------- random noise on every atom ----------
noise = rng.normal(scale=0.01, size=(N, 3))
noise_rms = np.sqrt(np.mean(np.sum(noise**2, axis=1)))
x_noisy = x + noise @ np.linalg.inv(A).T
noisy = space_operations(A, x_noisy, kind, Ws, 0.2)
noisy_max = max(op.delta for op in noisy.values())
tight = sum(op.delta <= 0.001 for op in noisy.values())
assert len(noisy) == 16 and tight == 1 and noisy_max <= 2 * noise_rms
centroid = x_noisy.mean(axis=0)
for g in noisy.values():
    assert g.worst <= np.sqrt(2 * N) * g.delta + 1e-12
    for h in noisy.values():
        gh = noisy[key(g.W @ h.W)]
        assert gh.delta <= g.delta + h.delta + 1e-12
        assert not ((g.W @ h.T + g.T - gh.T) % N).any()

    def mean_square(s, g=g):
        """Mean squared distance to the nearest atom of the same kind."""
        moved = x_noisy @ g.W.T + g.w + np.linalg.inv(A) @ (s + 0.02)
        diff = moved[:, None] - x_noisy[None]
        dist2 = np.sum(((diff - np.rint(diff)) @ A.T)**2, axis=2)
        dist2[kind[:, None] != kind[None]] = np.inf
        return dist2.min(axis=1).mean()

    best = minimize(mean_square, np.zeros(3), method="BFGS",
                    options={"gtol": 1e-7})
    w_best = g.w + np.linalg.inv(A) @ (best.x + 0.02)
    w_law = (ONE - g.W) @ centroid + g.T / N
    assert np.linalg.norm(A @ (w_best - w_law)) < 1e-5
    assert abs(np.sqrt(max(best.fun, 0)) - g.delta) < 1e-5

x_sym = np.zeros_like(x)
for op in noisy.values():
    x_sym[op.perm] += (x_noisy @ op.W.T + op.w - op.t) / len(noisy)
restored = space_operations(A, x_sym, kind, Ws, 1e-9)
moved_rms = np.sqrt(np.mean(np.sum(((x_sym - x_noisy) @ A.T)**2, axis=1)))
assert len(restored) == 16 and identify(restored, N)[0] == name
assert moved_rms <= noisy_max

diff = x[:, None, None] - x[None, :, None] - images[None, None]
dist = np.linalg.norm(diff @ A.T, axis=3)
same = (kind[:, None] == kind[None])[:, :, None] & (dist > 1e-6)
nearest_same = dist[same].min()
eps_limit = nearest_same / (2 * np.sqrt(2 * N))
assert eps_limit > 0.2

# ---------- strained lattice ----------
e = 0.005
F = np.eye(3)
F[:2, :2] += e * np.array([[1, 1], [1, -1]])
A_strained = F @ A
W_strained, _ = lattice_operations(A_strained, 0.05)
eta = {key(W): lattice_mismatch(A_strained, W) for W in W_strained}
assert len(eta) == 16
for g in eta:
    for h in eta:
        assert eta[key(mat(g) @ mat(h))] <= eta[g] + eta[h] + 1e-12
ordered = np.sort(list(eta.values()))
assert ordered[3] < 1e-10
assert np.allclose(ordered[4:12], 2 * e, rtol=0.03)
assert np.allclose(ordered[12:], 2 * np.sqrt(2) * e, rtol=0.03)
eta_cut = 0.012
accepted = [k for k, v in eta.items() if v <= eta_cut]
assert len(accepted) == 12 and not closed(accepted)
G = A_strained.T @ A_strained
G_mean = sum(W.T @ G @ W for W in W_strained) / len(W_strained)
metric_error = max(np.abs(W.T @ G_mean @ W - G_mean).max() for W in W_strained)
assert metric_error < 1e-10

# ---------- output ----------
angstrom = constants.physical_constants["Bohr radius"][0] * 1e10
print(f"model cell a, c: {a:.1f}, {c_axis:.1f} bohr; u = {u:.2f}")
print("input cell in parent axes, columns:", S.T.tolist())
print("input lengths (bohr):", np.round(np.linalg.norm(A_in, axis=0), 3))
print(f"atoms in input cell: {n_in}; pure translations: {len(shifts)}")
print("translations, input axes:",
      [(op.T % n_in / n_in).tolist() for op in shifts])
print("skew primitive lengths (bohr):",
      np.round(np.linalg.norm(A_skew, axis=0), 3))
print("reduced lengths (bohr):", np.round(lengths, 3))
print(f"primitive volume: {np.linalg.det(A):.3f} bohr^3; atoms: {N}")
print(f"largest search box, skew / reduced: {box_skew} / {box} vectors")
print(f"lattice operations, skew / reduced: {len(Ws_skew)} / {len(Ws)}")
print(f"found with entries -1,0,1 only: {short_skew} / {short}")
print(f"space-group operations per primitive cell: {len(clean)}")
print("operation types:", dict(sorted(types.items())))
print(f"fourfold screw translation: {screws[0]:.3f} of c")
print("space group:", name)
print("new axes P, columns in reduced axes:", P.T.tolist())
print("origin shift from centroid, new axes:", np.round(p, 4).tolist())
for k, pos in zip(kind, x_std):
    pos = np.round(pos, 6) % 1
    print("  standard position", "MX"[k], np.round(pos, 4).tolist())
print(f"field change, true operations: below {1e-10:.0e}")
print(f"field change, wrong by c/2: at least {min(bad_dev):.3f}")
print(f"shift of M along a: {shift:.3f} bohr")
for value, number in sorted(levels.items()):
    print(f"  mismatch {abs(value):.5f} bohr "
          f"({abs(value) * angstrom:.5f} angstrom): {number} operations")
for eps, number, is_group, gap, label in report:
    print(f"  eps {eps:.2f} bohr: {number} ops, group {is_group}, "
          f"gap {gap}, {label}")
print(f"noise rms: {noise_rms:.5f} bohr; largest mismatch: "
      f"{noisy_max:.5f} bohr")
print(f"noisy crystal, operations at eps 0.001 bohr: {tight}")
print(f"noisy crystal, operations at eps 0.2 bohr: {len(noisy)}")
print(f"rms move by symmetrization: {moved_rms:.5f} bohr")
print(f"operations after it at eps 1e-9 bohr: {len(restored)}")
print(f"shortest same-species distance: {nearest_same:.4f} bohr")
print(f"pairing limit on eps: {eps_limit:.4f} bohr")
print(f"strain parameter e: {e:.4f}")
print(f"lattice mismatch levels: 0 (4), {ordered[4]:.5f} to "
      f"{ordered[11]:.5f} (8), {ordered[12]:.5f} to {ordered[15]:.5f} (4)")
print(f"accepted at eta {eta_cut:.3f}: {len(accepted)}, "
      f"group {closed(accepted)}")
print("every check passed")
```

Output:

```
model cell a, c: 9.0, 6.0 bohr; u = 0.30
input cell in parent axes, columns: [[1, 0, 0], [2, 1, 0], [1, 3, 2]]
input lengths (bohr): [ 9.    20.125 30.887]
atoms in input cell: 12; pure translations: 2
translations, input axes: [[0.0, 0.0, 0.0], [0.5, 0.5, 0.5]]
skew primitive lengths (bohr): [ 9.    20.125 26.153]
reduced lengths (bohr): [6. 9. 9.]
primitive volume: 486.000 bohr^3; atoms: 6
largest search box, skew / reduced: 3591 / 27 vectors
lattice operations, skew / reduced: 16 / 16
found with entries -1,0,1 only: 2 / 16
space-group operations per primitive cell: 16
operation types: {'-1': 1, '-4': 2, '1': 1, '2': 5, '4': 2, 'm': 5}
fourfold screw translation: 0.500 of c
space group: P4_2/mnm (136)
new axes P, columns in reduced axes: [[0, 1, 0], [0, 0, 1], [1, 0, 0]]
origin shift from centroid, new axes: [0.0833, 0.25, 0.25]
  standard position M [0.5, 0.5, 0.5]
  standard position M [0.0, 0.0, 0.0]
  standard position X [0.8, 0.8, 0.5]
  standard position X [0.2, 0.2, 0.5]
  standard position X [0.3, 0.7, 0.0]
  standard position X [0.7, 0.3, 0.0]
field change, true operations: below 1e-10
field change, wrong by c/2: at least 0.384
shift of M along a: 0.060 bohr
  mismatch 0.00000 bohr (0.00000 angstrom): 4 operations
  mismatch 0.04000 bohr (0.02117 angstrom): 8 operations
  mismatch 0.05657 bohr (0.02993 angstrom): 4 operations
  eps 0.01 bohr: 4 ops, group True, gap True, Pmn2_1 (31)
  eps 0.03 bohr: 4 ops, group True, gap False, Pmn2_1 (31)
  eps 0.05 bohr: 12 ops, group False, gap False, none
  eps 0.08 bohr: 16 ops, group True, gap True, P4_2/mnm (136)
noise rms: 0.02126 bohr; largest mismatch: 0.03721 bohr
noisy crystal, operations at eps 0.001 bohr: 1
noisy crystal, operations at eps 0.2 bohr: 16
rms move by symmetrization: 0.01932 bohr
operations after it at eps 1e-9 bohr: 16
shortest same-species distance: 5.0912 bohr
pairing limit on eps: 0.7348 bohr
strain parameter e: 0.0050
lattice mismatch levels: 0 (4), 0.01000 to 0.01000 (8), 0.01414 to 0.01414 (4)
accepted at eta 0.012: 12, group False
every check passed
```
